# Why gold dimers can sputter more than two separate atoms: test program

```python
"""Why a gold dimer can sputter more than twice as much as one atom.

Result under test: K = Y(dimer) / (2 Y(atom)) at equal velocity.
 Prompt linear cascade: Y_lin = F/(4 n sigma U), additive, K = 1.
 Thermal spike: Y_sp = F^2/(8 pi D c^2) *
   integral_0^theta0 Phi(theta) [theta^-3 - 1/(theta theta0^2)] dtheta,
   which more than quadruples when F doubles, so the total K exceeds 1.
Symbols: F energy deposited per depth by one atom, n atomic density,
 sigma hard-sphere cross section, U surface barrier, D heat diffusivity,
 c heat capacity per volume divided by k, theta = kT, w0 initial width,
 theta0 = F/(pi c w0^2), M atomic mass, Phi emitted flux.
Units: nm, ps, eV. Parameters are round values in the regime of gold,
with D for heat carried by the atoms alone, not by electrons.
The spike keeps the energy that prompt atoms carry off. Subtracting it
brings K much closer to one.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp, trapezoid
from scipy.special import gamma, gammaincc

F = 2000.0
w0 = 2.0
U = 3.8
n = 60.0
sigma = 0.06
D = 0.2
c = 3.0 * n
E_atom = 1.0e5
bond = 0.25
M = 197 * const.atomic_mass * 1e6 / const.e   # eV/(nm/ps)^2
kB = const.k / const.e                        # eV/K


def flux(theta):
    """Maxwellian flux over a planar barrier, per nm^2 and ps."""
    th = np.maximum(theta, 1e-4)
    return n * np.sqrt(th / (2 * np.pi * M)) * np.exp(-U / th)


def spike_formula(F_line, width, cap=c):
    """Spike yield written with incomplete gamma functions."""
    x = U * np.pi * cap * width**2 / F_line
    g_three_half = gamma(1.5) * gammaincc(1.5, x)
    g_half = gamma(0.5) * gammaincc(0.5, x)
    g_minus_half = 2 * (np.exp(-x) / np.sqrt(x) - g_half)
    shape = g_three_half - x**2 * g_minus_half
    pref = F_line**2 / (8 * np.pi * D * cap**2)
    return pref * n / np.sqrt(2 * np.pi * M) * U**-1.5 * shape


def spike_direct(F_line, width):
    """Yield, mean emission time and mean r^2 by direct quadrature."""
    peak = F_line / (np.pi * c * width**2)
    q = np.geomspace(1.0, peak / 0.05, 1501)
    s = np.linspace(0, 5, 601)
    theta = peak / q[:, None] * np.exp(-s**2)
    w2 = width**2 * q
    t = width**2 * (q - 1) / (4 * D)
    emitted = flux(theta) * 2 * np.pi * s
    rate = simpson(emitted, x=s, axis=1) * w2
    rate_r2 = simpson(emitted * s**2, x=s, axis=1) * w2**2
    jac = width**2 * q / (4 * D)
    lq = np.log(q)
    total = simpson(rate * jac, x=lq)
    mean_t = simpson(rate * t * jac, x=lq) / total
    mean_r2 = simpson(rate_r2 * jac, x=lq) / total
    return total, mean_t, mean_r2


def spike_pair(d):
    """Yield of two equal spikes whose axes are a distance d apart."""
    peak = F / (np.pi * c * w0**2)
    q = np.geomspace(1.0, 2 * peak / 0.06, 161)
    rates = []
    for qi in q:
        w = w0 * np.sqrt(qi)
        x = np.linspace(0, d / 2 + 4 * w, 121)[:, None]
        y = np.linspace(0, 4 * w, 81)[None, :]
        theta = peak / qi * (np.exp(-((x - d / 2)**2 + y**2) / w**2)
                             + np.exp(-((x + d / 2)**2 + y**2) / w**2))
        inner = simpson(flux(theta), x=y[0], axis=1)
        rates.append(4 * simpson(inner, x=x[:, 0]))
    jac = w0**2 * q / (4 * D)
    return simpson(np.array(rates) * jac, x=np.log(q))


def spike_pde(F_line, width, power, ambient):
    """Radial heat equation with diffusivity D*(theta/1 eV)^power."""
    dr, cells = 0.125, 200
    r = (np.arange(cells) + 0.5) * dr
    face = np.arange(1, cells) * dr
    start = ambient + F_line / (np.pi * c * width**2) * np.exp(
        -(r / width)**2)

    def rhs(_, th):
        mid = np.maximum(0.5 * (th[1:] + th[:-1]), 1e-8)
        flow = face * D * mid**power * (th[1:] - th[:-1]) / dr
        out = np.zeros(cells)
        out[:-1] += flow
        out[1:] -= flow
        return out / (r * dr)

    times = 400 * np.linspace(0, 1, 801)**3
    sol = solve_ivp(rhs, (0, 400), start, method="LSODA", t_eval=times,
                    rtol=1e-6, atol=1e-9, lband=1, uband=1)
    assert sol.success
    rate = (flux(sol.y) * (2 * np.pi * r * dr)[:, None]).sum(axis=0)
    return trapezoid(rate, times)


def isotropic(rng, count):
    vec = rng.normal(size=(count, 3))
    return vec / np.linalg.norm(vec, axis=1)[:, None]


def cascade_ratio(half_space, seed):
    """Monte Carlo yield over F/(4 n sigma U), in units U = mfp = 1.

    Energy is v^2. Targets are at rest. The ratio includes the exact
    finite-source-energy factor 1 - U/E_source of the infinite medium.
    The half-space ratio still falls as E_source grows.
    """
    rng = np.random.default_rng(seed)
    sources, depth, E_source = 100000, 12.0, 30.0
    low = 0.0 if half_space else -depth
    z = rng.uniform(low, depth, sources)
    v = np.sqrt(E_source) * isotropic(rng, sources)
    count = 0
    while len(z):
        speed = np.linalg.norm(v, axis=1)
        z_new = z + v[:, 2] / speed * rng.exponential(size=len(z))
        crossing = (z > 0) & (z_new < 0)
        escaping = crossing & (v[:, 2]**2 > 1)
        count += escaping.sum()
        if half_space:
            back = crossing & ~escaping
            z_new[back] *= -1
            v[back, 2] *= -1
            keep = ~escaping
            z_new, v, speed = z_new[keep], v[keep], speed[keep]
        kick = speed[:, None] * isotropic(rng, len(speed))
        v = np.concatenate(((v + kick) / 2, (v - kick) / 2))
        z = np.concatenate((z_new, z_new))
        moving = (v**2).sum(axis=1) > 1
        z, v = z[moving], v[moving]
    F_source = sources * E_source / (depth - low)
    return count / (F_source / 4 * (1 - 1 / E_source))


# Linear cascade: particle simulation against the analytic yield.
mc_infinite = cascade_ratio(False, 1)
mc_half = cascade_ratio(True, 2)
assert abs(mc_infinite - 1) < 0.04      # statistical error about 1 %
assert 0.3 < mc_half < 1                # no return from the vacuum
Y_lin = F / (4 * n * sigma * U)

# Emission flux from the velocity distribution.
th_test = 0.9
v_min = np.sqrt(2 * U / M)
flux_quad = quad(lambda v: n * v * np.sqrt(M / (2 * np.pi * th_test))
                 * np.exp(-M * v * v / (2 * th_test)), v_min, 20)[0]
assert abs(flux_quad / flux(th_test) - 1) < 1e-6
scan = np.linspace(0.1, 30, 30000)
th_turn = scan[np.argmax(flux(scan) / scan)]
assert abs(th_turn / (2 * U) - 1) < 1e-3

# Spike yield: closed form against direct space-time quadrature.
Y1, t1, r2_1 = spike_direct(F, w0)
Y2, t2, r2_2 = spike_direct(2 * F, w0)
assert abs(Y1 / spike_formula(F, w0) - 1) < 2e-3
assert abs(Y2 / spike_formula(2 * F, w0) - 1) < 2e-3
assert Y2 > 4 * Y1

# Narrow-track limit: area and duration each double.
L1 = spike_direct(F, 0.02)
L2 = spike_direct(2 * F, 0.02)
line_ratio = [b / a for a, b in zip(L1, L2)]
assert abs(line_ratio[0] - 4) < 0.02
assert abs(line_ratio[1] - 2) < 0.02
assert abs(line_ratio[2] - 2) < 0.02

# Heat equation solved numerically, also with variable conductivity.
pde_const = spike_pde(2 * F, w0, 0.0, 0.0)
assert abs(pde_const / Y2 - 1) < 0.02   # finite radial grid
ambient = kB * 300
P1 = spike_pde(F, w0, 0.5, ambient)
P2 = spike_pde(2 * F, w0, 0.5, ambient)
P_narrow = spike_pde(F, w0 / np.sqrt(2), 0.5, ambient)
assert abs(P2 / (4 * P_narrow) - 1) < 0.02
assert P2 > 4 * P1


def enhancement(single, double, linear=Y_lin):
    return (2 * linear + double) / (2 * (linear + single))


K = enhancement(Y1, Y2)
K_half = enhancement(Y1, Y2, mc_half * Y_lin)
K_pde = enhancement(P1, P2)
assert min(K, K_half, K_pde) > 1

# Separated tracks: the enhancement must disappear.
distances = [0.0, bond, 2.0, 4.0, 20.0]
pairs = [spike_pair(d) for d in distances]
assert abs(pairs[0] / Y2 - 1) < 5e-3
assert abs(pairs[-1] / (2 * Y1) - 1) < 0.02
assert all(a > b for a, b in zip(pairs[:-1], pairs[1:]))

# Sizes of some neglected effects, without the prompt energy loss.
theta1 = F / (np.pi * c * w0**2)
energy_atom = F / (n * np.pi * w0**2)
speed_ion = np.sqrt(2 * E_atom / M)
prompt_time = 1 / (n * sigma) / v_min
heat_depth = np.sqrt(4 * D * t2)
cooling = Y2 * (U + 4 * theta1) / (2 * F * heat_depth)
coupling = 2e16                         # rough, cold crystal, W/(m^3 K)
electron_time = c * 1e27 * const.k / coupling * 1e12
melt_heat = 0.13                        # rough, eV per atom
top_layer = np.pi * w0**2 * n**(2 / 3)


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (round, rough gold regime)")
show("energy per projectile atom", E_atom / 1000, "keV")
show("F per atom", F / 1000, "keV/nm")
show("initial width w0", w0, "nm")
show("barrier U", U, "eV")
show("atomic density n", n, "nm^-3")
show("cross section sigma", sigma, "nm^2")
show("heat diffusivity D", D, "nm^2/ps")
show("heat capacity c/n", c / n, "k per atom")
show("atomic mass", 197, "u")
print("LINEAR CASCADE")
show("Monte Carlo/finite-energy formula, infinite medium", mc_infinite, "", ".3f")
show("Monte Carlo/finite-energy formula, half-space", mc_half, "", ".3f")
show("Y_lin, one atom", Y_lin, "atoms", ".2f")
show("Y_lin, dimer", 2 * Y_lin, "atoms", ".2f")
print("SPIKE")
show("energy per target atom, one projectile", energy_atom, "eV")
show("energy per target atom/U, one atom", energy_atom / U)
show("energy per target atom/U, dimer", 2 * energy_atom / U)
show("peak kT, one atom", theta1, "eV")
show("peak kT, dimer", 2 * theta1, "eV")
show("peak T, one atom", theta1 / kB, "K", ".0f")
show("peak T, dimer", 2 * theta1 / kB, "K", ".0f")
show("flux/theta is largest at kT", th_turn, "eV", ".2f")
show("Y_sp, one atom", Y1, "atoms", ".3f")
show("Y_sp, dimer", Y2, "atoms", ".2f")
show("Y_sp dimer/atom", Y2 / Y1, "", ".1f")
show("narrow limit: yield ratio", line_ratio[0], "", ".3f")
show("narrow limit: duration ratio", line_ratio[1], "", ".3f")
show("narrow limit: area ratio", line_ratio[2], "", ".3f")
print("TOTAL")
show("Y, one atom", Y_lin + Y1, "atoms", ".2f")
show("Y, dimer", 2 * Y_lin + Y2, "atoms", ".2f")
show("Y dimer / Y atom", 2 * K, "", ".3f")
show("K", K, "", ".3f")
show("K with half-space linear yield", K_half, "", ".3f")
show("K, D ~ sqrt(theta), 300 K ambient", K_pde, "", ".3f")
for width in (1.5, 3.0):
    value = enhancement(spike_formula(F, width),
                        spike_formula(2 * F, width))
    show(f"K for w0 = {width} nm", value, "", ".3f")
K_gas = enhancement(spike_formula(F, w0, 1.5 * n),
                    spike_formula(2 * F, w0, 1.5 * n))
show("K for heat capacity 1.5 k per atom", K_gas, "", ".3f")
for d, pair in zip(distances[1:], pairs[1:]):
    show(f"K at track separation {d} nm", enhancement(Y1, pair), "", ".3f")
print("TIMES AND SOME NEGLECTED EFFECTS")
show("bond length/projectile speed", bond / speed_ion * 1000, "fs")
show("free-flight time at energy U", prompt_time, "ps")
show("mean spike emission time, dimer", t2, "ps")
show("vertical heat-flow length", heat_depth, "nm")
show("evaporative energy loss fraction", cooling)
show("electron-lattice loss fraction (rough)", t2 / electron_time)
show("melting heat/initial energy on axis, one atom (rough)", melt_heat / energy_atom)
show("300 K/peak T, one atom", ambient / theta1)
show("dimer yield/top-layer core atoms", (2 * Y_lin + Y2) / top_layer)
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (round, rough gold regime)
energy per projectile atom: 100 keV
F per atom: 2 keV/nm
initial width w0: 2 nm
barrier U: 3.8 eV
atomic density n: 60 nm^-3
cross section sigma: 0.06 nm^2
heat diffusivity D: 0.2 nm^2/ps
heat capacity c/n: 3 k per atom
atomic mass: 197 u
LINEAR CASCADE
Monte Carlo/finite-energy formula, infinite medium: 0.983
Monte Carlo/finite-energy formula, half-space: 0.927
Y_lin, one atom: 36.55 atoms
Y_lin, dimer: 73.10 atoms
SPIKE
energy per target atom, one projectile: 2.65 eV
energy per target atom/U, one atom: 0.698
energy per target atom/U, dimer: 1.4
peak kT, one atom: 0.884 eV
peak kT, dimer: 1.77 eV
peak T, one atom: 10261 K
peak T, dimer: 20521 K
flux/theta is largest at kT: 7.60 eV
Y_sp, one atom: 0.528 atoms
Y_sp, dimer: 21.06 atoms
Y_sp dimer/atom: 39.9
narrow limit: yield ratio: 4.000
narrow limit: duration ratio: 2.000
narrow limit: area ratio: 2.000
TOTAL
Y, one atom: 37.08 atoms
Y, dimer: 94.16 atoms
Y dimer / Y atom: 2.539
K: 1.270
K with half-space linear yield: 1.291
K, D ~ sqrt(theta), 300 K ambient: 1.377
K for w0 = 1.5 nm: 1.623
K for w0 = 3.0 nm: 1.016
K for heat capacity 1.5 k per atom: 2.977
K at track separation 0.25 nm: 1.267
K at track separation 2.0 nm: 1.141
K at track separation 4.0 nm: 1.014
K at track separation 20.0 nm: 1.000
TIMES AND SOME NEGLECTED EFFECTS
bond length/projectile speed: 0.799 fs
free-flight time at energy U: 0.144 ps
mean spike emission time, dimer: 2.17 ps
vertical heat-flow length: 1.32 nm
evaporative energy loss fraction: 0.0293
electron-lattice loss fraction (rough): 0.0175
melting heat/initial energy on axis, one atom (rough): 0.049
300 K/peak T, one atom: 0.0292
dimer yield/top-layer core atoms: 0.489
ALL CHECKS PASSED
```
